# Charge feedback and intrinsic bistability in a sequential resonant-tunnelling diode

## A well that fills completely

Consider a quantum well between an emitter and a collector, with a collector barrier so opaque that the well fills to equilibrium with the emitter whenever the two can exchange electrons. Measure the energy \(E_r\) of the well level from the bottom of the emitter band. Tunnelling is taken to conserve in-plane momentum, so the energy of motion normal to the barriers must match on both sides. Exchange therefore requires \(E_r>0\), because no propagating emitter state has a normal energy below the band bottom.

Choose a bias at which the level of the empty well lies slightly below the band bottom. No electron can enter, so the empty well is a stationary state. Now suppose that the well is already charged. Its electrons repel one another electrostatically and raise the level. If they raise it above the band bottom, the emitter can maintain the charge, so the filled well is stationary at the same bias.

Let a sheet density \(n\) raise the level by \(Un\), and let \(\rho\) be the density of states per area of the well subband. With the level at the band bottom, the well holds \(\rho E_F\) electrons per area, where \(E_F\) is the emitter Fermi energy. Their charge can therefore compensate a downward displacement of at most \(U\rho E_F\), which is the bistable range expressed as a level energy. A collector that drains the well more quickly reduces the stored charge and hence the range.

This bistability is intrinsic: it occurs at a fixed voltage across the diode and needs no external resistance.

## Assumptions and the sequential model

The temperature is zero and the emitter is three-dimensional. Tunnelling conserves energy and in-plane momentum, and the effective mass \(m\) is the same throughout. The contacts are metallic planes with equal Fermi energies, and the well charge is a thin sheet. The tunnelling rates through the emitter and collector barriers are \(\Gamma_E/\hbar\) and \(\Gamma_C/\hbar\), constant for now. The total width \(\Gamma_E+\Gamma_C\) is small compared with \(E_F\) and with the charging shift, and the level is treated as sharp. The charging amplifies the tails of a broadened level, so the error of this step scales as \(\sqrt{\Gamma_E}\) rather than as \(\Gamma_E\); its size is given with the worked diode. Off-resonant current is neglected.

The elementary charge is \(e>0\). The collector has electrostatic potential \(V>0\) relative to the emitter. At zero bias and zero well charge the level lies at \(E_0>E_F\).

**Lemma 1 (supply and balance).** Define \(\rho=m/(\pi\hbar^2)\), including spin. For \(E_r>0\),

\[
\hbar\frac{dn}{dt}=\Gamma_E(n_{\rm eq}-n)-\Gamma_Cn,\qquad
n_{\rm eq}=\rho\max(E_F-E_r,0).
\]

For \(E_r<0\), \(\hbar\,dn/dt=-\Gamma_Cn\).

**Proof.** The in-plane kinetic energy is the same before and after tunnelling. Energy conservation therefore requires the emitter electron's energy of motion normal to the barriers to equal \(E_r\). The matching emitter state is occupied if

\[
E_r+\frac{\hbar^2k^2}{2m}<E_F .
\]

For \(0<E_r<E_F\) this is a disc of radius \(k_r\), with \(k_r^2=2m(E_F-E_r)/\hbar^2\). Counting two spins gives

\[
n_{\rm eq}=2\,\frac{\pi k_r^2}{(2\pi)^2}
=\frac{k_r^2}{2\pi}=\frac{m}{\pi\hbar^2}(E_F-E_r).
\]

For \(E_r>E_F\) the matching states exist but are empty.

Let \(f_E\) and \(f\) be the occupations of matching emitter and well states. Entry minus return is proportional to

\[
f_E(1-f)-f(1-f_E)=f_E-f .
\]

Summing over in-plane momentum and spin gives the emitter term \(\Gamma_E(n_{\rm eq}-n)\). For \(E_r<0\) there is no matching emitter state, so both entry and return through this barrier cease.

The collector's Fermi level is at \(E_F-eV\). The electrostatic relation derived next gives \(E_r\ge E_0-\alpha eV\) with \(0<\alpha<1\). Since \(E_0>E_F\), this lies above \(E_F-eV\). The collector states that receive the electrons are therefore empty, and the loss is \(\Gamma_Cn\). ∎

The stationary current density, counted as positive for electrons moving from emitter to collector, has magnitude \(J=e\Gamma_Cn/\hbar\).

**Lemma 2 (electrostatic feedback).** Let \(d_1\) and \(d_2\) be the emitter–well and well–collector spacings, and \(\varepsilon\) the permittivity. With \(C_1=\varepsilon/d_1\) and \(C_2=\varepsilon/d_2\) per area,

\[
E_r=E_0-\alpha eV+Un,\qquad
\alpha=\frac{C_2}{C_1+C_2},\qquad
U=\frac{e^2}{C_1+C_2}.
\]

**Proof.** Let the well potential be \(\phi_w\). The displacement fields, positive towards the collector, are \(D_1=-C_1\phi_w\) and \(D_2=-C_2(V-\phi_w)\). Gauss's law across the sheet gives \(D_2-D_1=-en\), or

\[
-C_2V+C_2\phi_w+C_1\phi_w=-en,
\qquad
\phi_w=\frac{C_2V-en}{C_1+C_2}.
\]

An electron's potential energy is \(-e\phi_w\). Adding it to \(E_0\) gives the result. Field-induced changes of the level relative to the local well potential are neglected. ∎

## The bistability theorem

Define the filling fraction and the feedback strength by

\[
w=\frac{\Gamma_E}{\Gamma_E+\Gamma_C},\qquad \lambda=U\rho w .
\]

**Theorem.** Under the stated assumptions, a charged and an empty stationary state are both stable for

\[
\frac{E_0}{\alpha e}<V<\frac{E_0}{\alpha e}+\Delta V,
\qquad
\boxed{\Delta V=\frac{en_{\max}}{C_2}},\qquad n_{\max}=w\rho E_F .
\]

At fixed \(E_F,C_1,C_2\), the width increases monotonically with \(\Gamma_E/\Gamma_C\) and approaches the supremum \(e\rho E_F/C_2\) as this ratio tends to infinity.

**Proof: the two states.** For \(0<E_r<E_F\), stationarity gives \(\Gamma_En_{\rm eq}=(\Gamma_E+\Gamma_C)n\), hence \(n=w\rho(E_F-E_r)\). Inserting Lemma 2,

\[
n=w\rho(E_F-E_0+\alpha eV)-\lambda n .
\]

Collecting the terms in \(n\) gives the resonant density

\[
n_r=\frac{w\rho(\alpha eV-E_0+E_F)}{1+\lambda}.
\]

The corresponding level follows from \(E_r=E_F-n_r/(w\rho)\):

\[
E_r=E_F-\frac{\alpha eV-E_0+E_F}{1+\lambda}
=\frac{E_0-\alpha eV+\lambda E_F}{1+\lambda}.
\]

The condition \(E_r<E_F\) gives \(\alpha eV>E_0-E_F\), and \(E_r>0\) gives \(\alpha eV<E_0+\lambda E_F\). The resonant state therefore exists for

\[
E_0-E_F<\alpha eV<E_0+\lambda E_F .
\]

The empty state beyond resonance has \(n=0\) and \(E_r=E_0-\alpha eV<0\), so it requires \(\alpha eV>E_0\). The two states coexist over a level-energy interval \(\lambda E_F\). Dividing by \(\alpha e\),

\[
\Delta V=\frac{U\rho wE_F}{\alpha e}
=\frac{e^2n_{\max}}{C_1+C_2}\,
\frac{C_1+C_2}{eC_2}
=\frac{en_{\max}}{C_2}.
\]

**Proof: stability.** Inside the bistable range the level crosses the band bottom at

\[
n_u=\frac{\alpha eV-E_0}{U}.
\]

For \(n<n_u\), \(E_r<0\) and the density decays to zero at rate \(\Gamma_C/\hbar\). For \(n>n_u\) with \(E_r<E_F\), Lemmas 1 and 2 give

\[
\begin{aligned}
\hbar\frac{dn}{dt}
&=(\Gamma_E+\Gamma_C)
\left[w\rho(E_F-E_0+\alpha eV-Un)-n\right]\\
&=-(\Gamma_E+\Gamma_C)(1+\lambda)(n-n_r),
\end{aligned}
\]

because the part independent of \(n\) is \((1+\lambda)n_r\). The density therefore approaches \(n_r\). If it is so large that \(E_r>E_F\), the well drains through both barriers until this equation applies. Finally, \(E_r(n_r)>0\) means \(n_r>n_u\). Thus \(n_u\) separates the densities that lead to the two stable states.

**Proof: dependence on the barriers.** Put \(R=\Gamma_E/\Gamma_C\). Then \(w=R/(1+R)\) and \(dw/dR=1/(1+R)^2>0\). As \(R\to\infty\), \(w\to1\). ∎

**Remark 1 (why \(C_2\) sets the width).** At both ends of the range the level of the state about to disappear lies at the band bottom. The well potential, and with it the emitter-side field, is therefore the same at both ends. At the upper end the well additionally holds \(-en_{\max}\). Since the emitter-side field is unchanged, all the field lines of this charge run between the collector and the well, which costs the extra voltage \(en_{\max}/C_2\).

**Remark 2 (the meaning of “largest”).** Within the model no finite ratio gives a maximum. This rests on the neglect of off-resonant filling. Suppose scattering that breaks in-plane momentum conservation adds a small rate \(\gamma\) that drives the well towards \(\rho(E_F-E_r)\) for either sign of \(E_r\). The same argument then gives \(\alpha e\Delta V=U\rho E_F\left[\frac{\Gamma_E+\gamma}{\Gamma_E+\gamma+\Gamma_C}-\frac{\gamma}{\gamma+\Gamma_C}\right]\), which is largest at \(\Gamma_C=\sqrt{\gamma(\Gamma_E+\gamma)}\) and vanishes as \(\Gamma_C\to0\). In a real diode the range therefore grows with collector opacity only while \(\Gamma_C\) stays well above \(\gamma\). The theorem compares rates at fixed capacitances. Thickening the collector barrier also increases \(d_2\), which lowers \(C_2\) and widens the range further. If \(\Gamma_C\) depends on bias, the upper end must be found with its value at that end, where the level reaches the band bottom.

**Corollary (exchange of the barriers).** The current at the upper end of the resonant branch approaches

\[
J_p=\frac{e\Gamma_Cn_{\max}}{\hbar}
=\frac{e\rho E_F}{\hbar}
\frac{\Gamma_E\Gamma_C}{\Gamma_E+\Gamma_C}.
\]

It is unchanged when the two rates are exchanged at fixed capacitances. The width is not: the two values of \(w\) have the ratio \(\Gamma_E/\Gamma_C\), and so do the two widths. In the limit \(\Gamma_C\to0\) the range approaches its supremum while the current vanishes.

## A worked diode

Take round model parameters: \(m=0.07\) electron masses, relative permittivity 13, \(d_1=d_2=10\) nm, \(E_F=20\) meV and \(E_0=60\) meV. One barrier has width parameter 0.20 meV and the other 0.02 meV. Then

\[
\rho E_F=5.848\times10^{15}\ {\rm m^{-2}},\quad
C_1=C_2=0.01151\ {\rm F\,m^{-2}},\quad
\alpha=0.5,
\]

and the charging shift at this density is \(U\rho E_F=40.70\) meV. The resonant current starts at \((60-20)/0.5=80\) mV, and the bistable range starts at \(60/0.5=120\) mV.

With the opaque barrier at the collector, \(w=0.20/0.22=0.909\). The range in level energy is \(0.909\times40.70=37.0\) meV, so

\[
\Delta V=\frac{37.0\ {\rm meV}}{0.5\,e}=74.0\ {\rm mV}.
\]

The model diode is bistable from 120 to 194 mV. Reversing the barriers gives \(w=0.0909\) and \(\Delta V=7.4\) mV. Both arrangements have \(J_p=2.59\times10^7\ {\rm A\,m^{-2}}\). If both barriers have the larger width, 0.20 meV, the peak current rises to \(1.42\times10^8\ {\rm A\,m^{-2}}\), but the range is 40.7 mV. A larger current therefore does not imply a wider range; at fixed \(C_2\), a larger \(n_{\max}\) does.

These widths are sharp-level values. Give the level a Lorentzian shape of width \(\Gamma_E+\Gamma_C\). At a distance \(|E_r|\) from the band bottom its tail changes the stored density by about \(\rho\Gamma_EE_F/(2\pi|E_r|)\). Both ends then become folds, and the range in level energy shrinks by about \(2\sqrt c\,(1+\sqrt{1+\lambda})\), with \(c=U\rho\Gamma_EE_F/(2\pi)\). The widths 74.0, 40.7 and 7.4 mV become about 62, 30 and 4.4 mV. Their order is unchanged.

At 150 mV, with the opaque collector, the empty level lies at \(60-75=-15\) meV. The separating density is

\[
n_u=\frac{15}{40.70}\times5.848\times10^{15}
=2.16\times10^{15}\ {\rm m^{-2}}.
\]

With \(\lambda=37.0/20=1.85\), the resonant density is

\[
n_r=\frac{0.909}{2.85}\,\frac{75-60+20}{20}
\times5.848\times10^{15}
=3.26\times10^{15}\ {\rm m^{-2}}.
\]

This charge raises the level to 7.7 meV and carries \(1.59\times10^7\ {\rm A\,m^{-2}}\). The empty state carries no current in this model.

The hysteresis also appears when the rate equation is integrated numerically to a steady state after each bias step of \(\delta V=0.1\) mV. The current switches off at 193.8 mV on the upward sweep and on at 120.0 mV on the downward sweep. The slightly early switch-off comes from the finite step. A step lowers the level by \(\alpha e\,\delta V\) before the charge can respond. The settled level lies \(\alpha e(V_{\rm up}-V)/(1+\lambda)\) above the band bottom, where \(V_{\rm up}\) is the upper end of the range. The next step therefore empties the well once \(V_{\rm up}-V\le(1+\lambda)\delta V\), about 0.29 mV. When the charging shift is removed from the calculation, both switches occur at 120.0 mV.

Changing the spacings to 8 and 14 nm, with the opaque collector and the same rates, gives \(74.0\times14/10=103.6\) mV, since \(\Delta V\) is proportional to \(d_2\).

These voltages illustrate the model; they do not predict those of a semiconductor diode with such contacts. A contact of the same effective mass with \(E_F=20\) meV has the electron density

\[
N=\frac{(2mE_F)^{3/2}}{3\pi^2\hbar^3}=2.4\times10^{23}\ {\rm m^{-3}} .
\]

At the upper end, 194 mV, the well potential is 60 mV, so the collector must supply the charge \(C_2(V-\phi_w)=0.01151\times0.134=1.54\times10^{-3}\ {\rm C\,m^{-2}}\). Dividing by \(eN\) gives a depletion layer about 40 nm thick, four times \(d_2\). The voltage across it is missing from the model and would change the range substantially. The emitter must likewise accumulate \(C_1\phi_w/e=4.3\times10^{15}\ {\rm m^{-2}}\) electrons. In a Thomas–Fermi estimate they bend its band down by about 34 meV at the barrier, more than \(E_F\), so the flat emitter band behind the cutoff at \(E_r=0\) is also an idealization. The metallic-plane assumption requires contact charge layers much thinner than \(d_1\) and \(d_2\).

## The emitter band edge

A constant \(\Gamma_E\) cannot hold down to \(E_r=0\) in a three-dimensional emitter. Near the barrier, the amplitude of a standing wave with small normal wave number \(k_z\) is proportional to \(k_z\). The squared tunnelling matrix element is then proportional to \(k_z^2\), while the one-dimensional density of states is proportional to \(1/k_z\). Their product gives \(\Gamma_E\propto k_z\propto\sqrt{E_r}\). For a flat emitter band this law holds well over tens of meV. An accumulation layer at the barrier confines it to a much narrower interval above the band bottom, beyond which the rate varies slowly. As a model for a flat band, extend the law over the occupied band:

\[
\Gamma_E(y)=\Gamma_E^0\sqrt{y/E_F},\qquad y=E_r .
\]

**Proposition.** With this rate, the lower end of the bistable range is unchanged and its width is

\[
\alpha e\Delta V=\max_{0\le y\le E_F}g(y),\qquad
g(y)=Un_s(y)-y,
\]

\[
n_s(y)=\rho(E_F-y)
\frac{\Gamma_E(y)}{\Gamma_E(y)+\Gamma_C}.
\]

**Proof.** A resonant stationary state has \(n=n_s(y)\). Lemma 2 then reads \(\alpha eV-E_0=g(y)\). The fraction in \(n_s\) is an increasing, concave function \(F(y)\), and

\[
\frac{d^2}{dy^2}\left[(E_F-y)F\right]=-2F'+(E_F-y)F''<0 .
\]

Thus \(g\) is strictly concave. It starts at \(g(0)=0\), rises because \(\sqrt y\) exceeds any multiple of \(y\) near zero, and ends at \(g(E_F)=-E_F\). For \(0<\alpha eV-E_0<\max g\) there are two resonant solutions.

The rate equation is \(\hbar\,dn/dt=[\Gamma_E(y)+\Gamma_C][n_s(y)-n]\). Since \(dy/dn=U\), the bracket \(n_s-n\) has slope \(Un_s'-1=g'(y)\) at a solution. The upper solution has \(g'<0\) and is stable; the lower has \(g'>0\) and is unstable. The empty state is stable for \(\alpha eV>E_0\), as before. ∎

Increasing \(\Gamma_E^0/\Gamma_C\) increases \(n_s(y)\) at every \(0<y<E_F\), so the range still grows with the opacity of the collector relative to the emitter. As the ratio tends to infinity, \(g(y)\to U\rho(E_F-y)-y\) for each \(y>0\), whose supremum \(U\rho E_F\) is the constant-rate limit.

The opposite limit differs from the theorem. Let \(R_0=\Gamma_E^0/\Gamma_C\ll1\), \(\kappa=U\rho\) and \(s=\sqrt{y/E_F}\). For \(\kappa R_0\ll1\) the maximum lies at small \(s\), where

\[
\frac{g}{E_F}\simeq\kappa R_0s-s^2 .
\]

Setting the derivative to zero gives \(s=\kappa R_0/2\), and hence

\[
\alpha e\Delta V\simeq\frac{E_F(\kappa R_0)^2}{4}.
\]

The range is now quadratic in the small rate ratio, whereas the constant-rate theorem makes it linear.

For the diode above, let the quoted emitter width be \(\Gamma_E^0\), its value at \(E_r=E_F\). Maximizing \(g\) on a fine grid gives 52.2 mV with the opaque collector, about 30% below the constant-rate value. With the opaque emitter it gives 0.40 mV instead of 7.4 mV. The quadratic estimate uses \(\kappa R_0=(40.70/20)\times0.1=0.204\) and gives 0.21 meV in level energy, close to the numerical 0.20 meV.

That interval is comparable with the neglected total level width, which is about 0.20 meV near the band edge, where the emitter contributes little. The sharp-level model therefore cannot decide whether the reversed diode is bistable at all. With the opaque collector, the interval is \(0.5\times52.2=26\) meV, far larger than the level width, so the bistability survives broadening. The ends still move. Filling a broadened level with the energy-dependent width \(\Gamma_E(E)+\Gamma_C\) gives a range from about 122 to 172 mV, a width of about 50 mV instead of 52.2 mV. Temperature, charge layers inside the contacts and off-resonant current remain outside both calculations.
